# Quantum capacitance of a two-dimensional inversion layer beneath a gate oxide

A metal gate, an oxide of thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$, and a semiconductor form a capacitor. A positive gate voltage $V_G$ draws $n$ electrons per unit area into one subband at the oxide interface. They move freely in the plane with a parabolic mass $m$, in $g_v$ equivalent valleys. A grounded contact supplies them, and the voltage changes slowly enough for the layer to stay in equilibrium with that contact.

Here $e>0$, all capacitances are per unit area, and $C=e\,dn/dV_G$. The oxide alone would give $C_{ox}=\varepsilon_{ox}/t_{ox}$. Any depletion charge is held fixed. Interactions enter through the average electrostatic potential, except where exchange is estimated in part (f).

## (a) How many states does the subband offer per unit area and energy?

**Solution.** Let the valley be elliptic, with energy measured from the subband edge:

$$E=\frac{\hbar^2}{2}\left(\frac{k_x^2}{m_x}+\frac{k_y^2}{m_y}\right).$$

The states below $E$ fill an ellipse with semi-axes $\sqrt{2m_xE}/\hbar$ and $\sqrt{2m_yE}/\hbar$. Its area is $\pi$ times their product,

$$A_k=\frac{2\pi\sqrt{m_xm_y}\,E}{\hbar^2}=\frac{2\pi mE}{\hbar^2},\qquad m\equiv\sqrt{m_xm_y}.$$

In a periodic square of side $L$, the allowed wave vectors are spaced by $2\pi/L$ in each direction, so each occupies an area $(2\pi/L)^2$. With two spins and $g_v$ valleys, the number of states per unit area of the sample is

$$N(E)=2g_v\,\frac{A_k}{(2\pi)^2}=\frac{g_v mE}{\pi\hbar^2}.$$

Its derivative is the density of states

$$D=\frac{dN}{dE}=\frac{g_v m}{\pi\hbar^2}.$$

The factor 2 for spin is already inside $D$. In two dimensions the enclosed area grows linearly with energy, which is why $D$ is constant within a parabolic subband.

## (b) How does the density respond to the Fermi level, at any temperature?

**Solution.** Let $\mu$ be the Fermi level measured from the subband edge. Then

$$n=D\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}}.$$

The function $-kT\ln[1+e^{(\mu-E)/kT}]$ has the integrand as its derivative. It vanishes at $E\to\infty$, so the lower limit gives

$$n=DkT\ln\left(1+e^{\mu/kT}\right).$$

Differentiating,

$$\frac{dn}{d\mu}=D\,\frac{e^{\mu/kT}}{1+e^{\mu/kT}}
=D\left(1-\frac{1}{1+e^{\mu/kT}}\right).$$

The density formula also says $1+e^{\mu/kT}=e^{n/(DkT)}$, hence

$$\frac{dn}{d\mu}=D\left[1-e^{-n/(DkT)}\right].$$

There are two limits.

- For $n\gg DkT$ the layer is fully degenerate. Then $\mu=n/D$ and $dn/d\mu=D$, independent of density.
- For $n\ll DkT$, expanding the exponential gives $dn/d\mu=n/kT$. The mass has dropped out: a dilute layer responds like a classical gas.

## (c) What capacitance does the gate see when the layer is thin and degenerate?

**Solution.** The voltage between two contacts measures a difference of electrochemical potential, and electrostatic potential is one part of it.

A change of the layer density by $n$ puts charge $+en$ on the gate and $-en$ in the layer. The field $en/\varepsilon_{ox}$ drops a voltage $ent_{ox}/\varepsilon_{ox}=en/C_{ox}$ across the oxide. The gate is electrically positive, so an electron at the interface has a potential energy higher by $e^2n/C_{ox}$ than one at the gate. Let $E_0$ be the subband edge measured from the band edge at the interface. The Fermi level in the layer lies a further $E_0+\mu$ higher. Therefore

$$eV_G=\frac{e^2n}{C_{ox}}+E_0(n)+\mu(n)+\text{constant}.$$

The constant holds the gate work function, the band offset and the oxide drop due to fixed charge. From $C=e\,dn/dV_G$ we have $1/C=(1/e^2)\,d(eV_G)/dn$, so

$$\frac1C=\frac1{C_{ox}}+\frac1{e^2}\frac{dE_0}{dn}+\frac1{e^2}\frac{d\mu}{dn}.$$

If the charge lies in a plane at the interface, no field penetrates the layer and $E_0$ does not change with $n$. At full degeneracy $d\mu/dn=1/D$. The result is

$$\boxed{\frac1C=\frac1{C_{ox}}+\frac1{C_Q},\qquad C_Q=e^2D=\frac{g_v e^2m}{\pi\hbar^2}}$$

Full degeneracy alone is thus not enough: the subband edge must also stay fixed relative to the interface band edge.

The same law follows from energy. Measure $V_G$ from the threshold where filling begins. At zero temperature the kinetic energy per area is $\int_0^n(n'/D)\,dn'=n^2/(2D)$. Including the oxide field energy and the work done by the voltage source, the quantity to be minimised is

$$W(n)=\frac{e^2n^2}{2C_{ox}}+\frac{n^2}{2D}-enV_G.$$

Setting $dW/dn=0$ gives $n(e^2/C_{ox}+1/D)=eV_G$. Dividing by $e^2$ gives $n(1/C_{ox}+1/C_Q)=V_G/e$, so $en=CV_G$ with the same $C$. The second derivative $e^2/C_{ox}+1/D$ is positive, so this is a minimum. The quantum term is the kinetic cost that the exclusion principle puts on added electrons.

A small gate step is shared between the two terms. The part that raises the Fermi level above the subband edge is

$$\frac{d\mu}{e\,dV_G}=\frac1e\,\frac{d\mu}{dn}\,\frac{dn}{dV_G}
=\frac1e\cdot\frac{e^2}{C_Q}\cdot\frac{C}{e}=\frac{C}{C_Q},$$

and the oxide takes the rest, $C/C_{ox}$. If $C_Q\gg C_{ox}$, the oxide value returns. If $C_{ox}\gg C_Q$, then $C\to C_Q$, and thinning the oxide further brings little gain.

## (d) What changes when the layer has a finite thickness?

**Solution.** Let the electrons occupy $0<z<w$, with $z$ measured from the interface into a semiconductor of permittivity $\varepsilon_s$. Let $P(z)$ be the fraction of their charge between the interface and $z$. Assume that no field exists behind the layer. By Gauss's law the field at $z$ then ends on the charge beyond $z$, and its magnitude is $en(1-P)/\varepsilon_s$. Electrons are pulled towards the gate, so their potential energy rises with $z$:

$$U(z)=\frac{e^2n}{\varepsilon_s}G(z),\qquad G(z)=\int_0^z[1-P(z')]\,dz'.$$

For a normalised eigenstate, the change of the wave function contributes nothing to the first-order change of its energy, because it multiplies $E_0$ by the change of the norm, which is zero. This is the Hellmann-Feynman theorem: $dE_0/dn=\langle\partial U/\partial n\rangle$. Take the profile $P$ as rigid, meaning that it does not change with $n$. Then

$$\frac{dE_0}{dn}=\frac{e^2}{\varepsilon_s}\int_0^w P'(z)\,G(z)\,dz.$$

Write $P'=-(1-P)'$ and integrate by parts. The boundary term vanishes because $G(0)=0$ and $P(w)=1$. Since $G'=1-P$,

$$\frac{dE_0}{dn}=\frac{e^2d}{\varepsilon_s},\qquad d=\int_0^w(1-P)^2dz.$$

The general result of part (c) now contains a third series capacitance, $C_z=\varepsilon_s/d$:

$$\frac1C=\frac1{C_{ox}}+\frac1{C_z}+\frac1{C_Q}.$$

For the ground state of a well with hard walls, the density is $(2/w)\sin^2(\pi z/w)$. With $u=z/w$, integration gives

$$1-P=(1-u)+\frac{\sin2\pi u}{2\pi}.$$

The square has three parts. The first integrates to $\int_0^1(1-u)^2du=1/3$. For the cross term, integration by parts gives $\int_0^1(1-u)\sin2\pi u\,du=1/(2\pi)$, and the prefactor $1/\pi$ makes it $1/(2\pi^2)$. The last part is $(1/4\pi^2)(1/2)=1/(8\pi^2)$. Together,

$$d=w\left(\frac13+\frac5{8\pi^2}\right)=0.3967\,w.$$

This is less than the mean depth $\int_0^w(1-P)\,dz=w/2$, because part of the field has already ended on electrons nearer the gate. As $w\to0$, $d$ vanishes and the boxed law is recovered.

## (e) Evaluate the capacitances for a light-mass channel.

Take $m=0.04$ electron masses, $g_v=1$, $n=2\times10^{12}$ cm$^{-2}$ and $T=300$ K. The oxide is 4 nm thick with relative permittivity 20. The well is 8 nm wide with relative permittivity 13.9.

**Solution.** Part (a) gives $D=1.671\times10^{13}$ eV$^{-1}$cm$^{-2}$. An energy of 1 eV corresponds to 1 V, so

$$C_Q=(1.602\times10^{-19}\ \text{C})(1.671\times10^{13}\ \text{V}^{-1}\text{cm}^{-2})=2.68\ \mu\text{F/cm}^2.$$

The oxide gives $C_{ox}=4.43$ µF/cm². In series,

$$C=\frac{4.427\times2.677}{4.427+2.677}=1.67\ \mu\text{F/cm}^2,$$

which is 38% of the oxide value. Of a small gate step, $1.668/2.677=62\%$ raises the Fermi level above the subband edge.

These values were tested by filling the discrete levels of a periodic square of side 2000 nm and minimising the total energy at 0.1 V and 0.2 V above threshold. The change in electron number gave 1.668 µF/cm², and the rise of the highest filled level gave a share of 0.623.

The Fermi energy is $n/D=0.120$ eV, against $kT=0.0259$ eV. The thermal factor $1-e^{-n/(DkT)}$ is 0.990, so for the parabolic band full degeneracy is a good approximation even at 300 K.

Thickness matters more. The effective depth is $d=0.3967\times8=3.17$ nm, giving $C_z=3.88$ µF/cm². With the thermal factor included,

$$\frac1C=\frac1{4.427}+\frac1{3.878}+\frac1{0.9902\times2.677},\qquad C=1.16\ \mu\text{F/cm}^2.$$

A self-consistent solution of the Schrödinger and Poisson equations for the same hard-wall well, in which the profile may change with density, gives 1.18 µF/cm². The rigid profile is therefore low by about 2% relative to that solution. The self-consistent value is 29% below the ideal 1.67 µF/cm². In this parabolic model the upper subbands hold about one electron in a million, so their filling is not the cause.

## (f) Which other neglected effects matter for these numbers?

**Solution.** *Nonparabolicity.* In a narrow-gap semiconductor a better dispersion is $E(1+\alpha E)=\gamma$, where $\gamma$ is the parabolic kinetic energy and $E$ is measured from the bulk band edge. Take $\alpha=1.2$ eV$^{-1}$. Neglecting the electrostatic potential inside the well, the Fermi level has

$$\gamma=\frac{\hbar^2\pi^2}{2mw^2}+\frac nD=0.147+0.120=0.267\ \text{eV}.$$

Since $dn=D\,d\gamma$, the density of states becomes $dn/dE=D(1+2\alpha E)$. Solving the quadratic for $E$ gives $1+2\alpha E=\sqrt{1+4\alpha\gamma}=1.51$. Thus $C_Q$ rises to 4.04 µF/cm² at zero temperature. The Fermi level then lies only 0.085 eV above the subband edge, so degeneracy is weaker, and at 300 K this value is reduced by about 4%. Combined with the rigid thickness term at zero temperature, $C$ is 1.37 µF/cm², or 18% below the ideal value. The two largest corrections act in opposite directions and cancel in part.

*Exchange.* Electrons of equal spin avoid one another, which lowers the energy. For a strictly two-dimensional layer with $g_v=1$, the Fermi wave number is $k_F=\sqrt{2\pi n}$. The Fourier integral over the filled disc, divided by its value at $r=0$, is $2J_1(x)/x$, with $x=k_Fr$ and $J_1$ a Bessel function. Half the electrons share a given spin, so the pair density is reduced by the fraction $\frac12[2J_1(x)/x]^2$. The exchange energy per area is

$$w_x=-\frac{n^2}{2}\int_0^\infty2\pi r\,dr\,\frac12\left[\frac{2J_1(x)}{x}\right]^2\frac{e^2}{4\pi\varepsilon_sr}
=-\frac{2\pi n^2}{k_F}\frac{e^2}{4\pi\varepsilon_s}\int_0^\infty\frac{J_1^2}{x^2}dx.$$

The last integral is $4/(3\pi)$. Because $k_F\propto n^{1/2}$, $w_x\propto n^{3/2}$, and two derivatives multiply it by $3/(4n^2)$:

$$\frac{d^2w_x}{dn^2}=-\frac{2}{k_F}\frac{e^2}{4\pi\varepsilon_s}=-\frac{k_F}{\pi n}\frac{e^2}{4\pi\varepsilon_s}.$$

This adds to $1/D$ and raises $C_Q$ by about 11%, to 2.97 µF/cm². The estimate omits correlation, finite thickness, the different permittivity of the oxide and screening by the metal gate. Thickness matters here: $k_Fw\approx2.8$, so the 8 nm layer is far from strictly two-dimensional. Averaging the Coulomb interaction over the $\sin^2$ profile softens it at short range and reduces the rise to about 5%.

*Interface traps.* Traps with density $D_{it}$ per area and energy, fast enough to follow the signal, fill with the same Fermi level. In the thin-layer model their charge adds to that of the layer, so $C_{it}=e^2D_{it}$ is in parallel with $C_Q$. For $D_{it}=10^{12}$ eV$^{-1}$cm$^{-2}$ it is 0.16 µF/cm², and the capacitance seen at the gate, which counts trapped and mobile charge together, rises from 1.67 to 1.73 µF/cm². The trapped charge carries no channel current, and it takes part of the gate step: the mobile part $e\,dn/dV_G=C_{ox}C_Q/(C_{ox}+C_Q+C_{it})$ falls from 1.67 to 1.63 µF/cm².

*Oxide field and leakage.* The field $en/\varepsilon_{ox}$ is 0.18 MV/cm, far below a rough breakdown field of 4 MV/cm. For tunnelling, take a barrier of 2.2 eV above the channel band edge, an oxide mass of 0.2 electron masses and a gate electron with 5 eV of kinetic energy. Let the electron be at the Fermi level of the self-consistent well, and count its whole energy above the band edge against the barrier; this simple choice favours leakage. Matching waves through the sloping barrier then gives a transmission of about $6\times10^{-11}$. An electron crossing the well at speed $\pi\hbar/(mw)$ strikes the oxide once per distance $2w$, or $\pi\hbar/(2mw^2)$ times per second. The escape rate is then about $5\times10^3$ s$^{-1}$, well below the angular frequency $6\times10^6$ s$^{-1}$ of a 1 MHz signal. Leakage hardly disturbs the charge at that frequency in this model, but the rate depends exponentially on the oxide thickness, barrier and tunnelling mass, and the last two are only roughly known. With an oxide mass of 0.1, or a thickness of 3 nm, the same estimate gives a few times $10^6$ s$^{-1}$, comparable with the signal frequency.

*The real case.* The parameters are rough values for an InGaAs quantum-well channel under hafnium oxide. A real gate stack may contain an interfacial layer of lower permittivity, which would reduce $C_{ox}$, and its trap density may exceed the value used here. Electrons also penetrate the real, finite barriers, an effect not sized here. Zero thickness is a poor assumption here: its correction, together with the small thermal one, moves the answer from 1.67 to 1.18 µF/cm²; nonparabolicity then recovers part of the loss. The boxed law is therefore a limiting result, and these figures are model estimates, not measured capacitances.

## (g) Why is the effect less prominent in silicon?

**Solution.** For the lower pair of valleys at a silicon (100) surface, take $g_v=2$ and $m=0.19$ electron masses. The product $g_vm$ is 0.38 instead of 0.04, and $C_Q$ rises in proportion to 25.4 µF/cm². With the oxide of part (e) held fixed, $C_Q$ is now about six times $C_{ox}$, and the ideal series result is 3.77 µF/cm², or 85% of the oxide value instead of 38%.

The same large density of states spoils degeneracy. At $n=2\times10^{12}$ cm$^{-2}$, the energy $n/D$ is 0.0126 eV, about half of $kT$ at 300 K. The thermal factor is 0.386, so a single subband would contribute $0.386\times25.43=9.8$ µF/cm² instead of 25.4, and in series with the oxide this gives 3.05 µF/cm², or 69% of $C_{ox}$. Other subbands, left out here, can also fill at this temperature. The degenerate formula needs $n\gg DkT$ with only one subband filled, which for this silicon layer at the stated density means a lower temperature. Even then the thickness term of part (d) remains, and a large $C_Q$ does nothing to remove it. The 85% is therefore the ideal degenerate limit, not the gate capacitance of a real silicon inversion layer, which lies well below it at this density and temperature.

The remaining inputs and intermediate values are listed in the numerical output.

## Computed results

```
Channel mass: 0.040 electron masses
Valley degeneracy: 1
Temperature: 300 K
Sheet density: 2.00e+12 cm^-2
Oxide thickness: 4.0 nm
Oxide relative permittivity: 20.0
Channel relative permittivity: 13.9
Well width: 8.0 nm
Density of states: 1.671e+13 eV^-1 cm^-2
Quantum capacitance C_Q: 2.677 uF/cm2
C_Q as SiO2 (permittivity 3.9) thickness: 1.290 nm
Oxide capacitance C_ox: 4.427 uF/cm2
Ideal series capacitance: 1.668 uF/cm2
Ideal series / C_ox: 0.377
Gate-step share raising Fermi level: 0.623
Same share from energy minimisation: 0.623
Series C from energy minimisation: 1.668 uF/cm2
Fermi energy n/D: 0.1197 eV
Thermal energy kT: 0.0259 eV
Thermal factor on C_Q: 0.9902
Upper-subband share at 300 K: 1.1e-06
Effective depth / well width: 0.3967
Effective depth: 3.173 nm
Thickness capacitance: 3.878 uF/cm2
Series C, rigid thick layer, 300 K: 1.162 uF/cm2
Series C, self-consistent, 300 K: 1.182 uF/cm2
Nonparabolicity: 1.2 1/eV
Confinement energy, parabolic: 0.147 eV
Nonparabolic factor on C_Q: 1.510
C_Q with nonparabolicity: 4.042 uF/cm2
Series C, nonparabolic and thick, T=0: 1.368 uF/cm2
C_Q with 2D exchange: 2.967 uF/cm2
Exchange change of C_Q: 10.8 %
Trap density: 1.0e+12 eV^-1 cm^-2
Trap capacitance: 0.160 uF/cm2
Ideal series C with traps: 1.729 uF/cm2
Oxide field: 0.181 MV/cm
Rough breakdown field: 4.0 MV/cm
Oxide barrier from band edge: 2.2 eV
Oxide tunnelling mass: 0.2 electron masses
Gate electron kinetic energy: 5.0 eV
Tunnelling transmission: 6.4e-11
Tunnelling escape rate: 4.6e+03 1/s
Angular frequency at 1 MHz: 6.3e+06 1/s
Silicon (100) mass, two valleys: 0.19 electron masses
Silicon C_Q: 25.43 uF/cm2
Silicon Fermi energy n/D: 0.0126 eV
Silicon thermal factor at 300 K: 0.386
```
